# Order Loss in Strang Splitting of Dopant Exchange and Diffusion

A dopant anneal may last 30 s, while exchange between mobile and immobile atoms takes about 1 ms. The implementer must decide whether a split calculation may step over the exchange time. With exact substeps it remains stable at any step size, but its error is then generally proportional to the step rather than to its square. In the example below, a 0.1 s step moves a marker edge by 8 to 9 nm.

## Model and scheme

Let $s$ be the density of immobile substitutional atoms, $m$ that of mobile interstitial atoms, and $c=s+m$. On a line, with uniform rates,

$$s_t=-kfs+k(1-f)m,$$
$$m_t=Dm_{xx}+kfs-k(1-f)m.$$

Here $k$ is the relaxation rate, $f$ the equilibrium mobile fraction and $D$ the mobile diffusivity. Both species start with the same profile shape and the initial mobile fraction is $\phi_0$.

During a reaction substep $c$ is fixed. Substituting $s=c-m$ gives $m_t=k(fc-m)$, so

$$m(t)=fc+[m(0)-fc]e^{-kt}.$$

During a diffusion substep $s$ is fixed, and a Fourier mode of $m$ with wave number $q$ is multiplied by $e^{-\lambda t}$, where $\lambda=Dq^2$.

Write RDR for half reaction, full diffusion, half reaction, and DRD for the reverse nesting. Let $T=N\tau$ and $z=k\tau$. Neighbouring half reactions in RDR can be merged:

```
react(s, m, tau/2)
for n = 1 to N:
    m = diffuse(m, tau)
    if n < N: react(s, m, tau)
react(s, m, tau/2)

react(s, m, t):
    c = s + m
    m = f*c + (m - f*c)*exp(-k*t)
    s = c - m
```

On $n_x$ points the reactions cost $O(Nn_x)$ operations and spectral diffusion costs $O(Nn_x\log n_x)$. A tridiagonal implicit diffusion solve costs $O(n_x)$ per step but adds a time error that is not included below.

## Second order when the step resolves the reaction

For one mode, let $A$ and $B$ be the $2\times2$ diffusion and reaction matrices acting on $(s,m)$. Multiplying the exponential series of a DRD step gives

$$S=e^{\tau A/2}e^{\tau B}e^{\tau A/2}
=I+\tau(A+B)+\frac{\tau^2}{2}(A^2+AB+BA+B^2)+O(\tau^3).$$

The $A^2$ coefficient is $1/8+1/8+1/4=1/2$: one eighth from each outer factor and one quarter from their product. The quadratic term is $\tau^2(A+B)^2/2$, so $S$ agrees with the unsplit step $E=e^{\tau(A+B)}$ through $\tau^2$. Exchanging $A$ and $B$ proves the same for RDR.

The accumulated error is

$$S^N-E^N=\sum_{j=0}^{N-1}S^{N-1-j}(S-E)E^j.$$

All these propagators have nonnegative entries and column sums no greater than one, so none increases $|s|+|m|$. If $\|S-E\|\le K\tau^3$, the global error is at most $NK\tau^3=KT\tau^2$. The constant $K$ contains products such as $k^2\lambda$ and $k\lambda^2$. The bound proves second order at fixed $k$ and $\lambda$, but it is of no use once $k\tau$ is large.

## Splitting as a quadrature of mobile time

Follow one atom. Let $\chi(t)=1$ while it is mobile and 0 otherwise, and define

$$\Theta=\int_0^T\chi(t)\,dt.$$

For a given history the atom's displacement is Gaussian with variance $2D\Theta$, so a Fourier mode is multiplied by $e^{-\lambda\Theta}$. Averaging over histories gives the factor for $c$:

$$G=\langle e^{-\lambda\Theta}\rangle.$$

This solves the original equations. Divide the average into its mobile and immobile parts. In a time $dt$ the mobile part loses $\lambda m\,dt$ by diffusion, and the two parts exchange atoms at rates $kf$ and $k(1-f)$, as in the equations for the mode amplitudes.

Splitting keeps the exact exchange probabilities but applies diffusion at isolated instants. DRD therefore replaces $\Theta$ by the trapezoidal sum

$$\Theta_{\rm DRD}=\tau\left[\tfrac12\chi(0)+\sum_{n=1}^{N-1}\chi(n\tau)+\tfrac12\chi(T)\right],$$

and RDR by the midpoint sum

$$\Theta_{\rm RDR}=\tau\sum_{n=0}^{N-1}\chi[(n+\tfrac12)\tau].$$

The mobile probability obeys $p_t=k(f-p)$, hence $p(t)=f+(\phi_0-f)e^{-kt}$. An atom known to be mobile is mobile again after a time $u$ with probability $f+(1-f)e^{-ku}$. In equilibrium, multiplying by $f$ and subtracting $f^2$ gives the covariance $f(1-f)e^{-ku}$.

### Mean

Put $r=e^{-z}$, so that $r^N=e^{-kT}$. The integral of $e^{-kt}$ is $(1-r^N)/k$. Its trapezoidal sum is

$$\frac{\tau(1+r)}2\sum_{j=0}^{N-1}r^j
=\frac{\tau}{2}\coth\frac z2\,(1-r^N),$$

and its midpoint sum is

$$\tau r^{1/2}\frac{1-r^N}{1-r}
=\frac{\tau(1-r^N)}{2\sinh(z/2)}.$$

Thus $\langle\Theta\rangle=fT+(\phi_0-f)(1-r^N)w$, where $w$ is $1/k$ for the unsplit equations, $(\tau/2)\coth(z/2)$ for DRD and $\tau/[2\sinh(z/2)]$ for RDR. If $\phi_0=f$, all three means equal $fT$.

### Variance from equilibrium

Let $V={\rm Var}\,\Theta/[f(1-f)]$. Pairs of times separated by $u$ contribute

$$V_{\rm exact}=2\int_0^T(T-u)e^{-ku}du
=\frac{2T}{k}-\frac{2(1-r^N)}{k^2}.$$

For RDR, $N-j$ pairs are separated by $j$ steps:

$$V_{\rm RDR}=\tau^2\left[N+2\sum_{j=1}^{N-1}(N-j)r^j\right].$$

The sum equals $Nr/(1-r)-r(1-r^N)/(1-r)^2$. Using $1+2r/(1-r)=\coth(z/2)$ and $r/(1-r)^2=1/[4\sinh^2(z/2)]$,

$$V_{\rm RDR}=T\tau\coth\frac z2-\frac{\tau^2(1-r^N)}{2\sinh^2(z/2)}.$$

For DRD, fix sample $i$ and split the sum over the second sample at $i$, giving half of the weight $\tau$ at $i$ to each side (an end sample has only one side). Each side is then a trapezoidal sum of the kind already found. Together they give

$$\frac\tau2\coth\frac z2\,(2-r^i-r^{N-i}).$$

Summing over $i$ with trapezoidal weights turns the constant 2 into $2T$, and each power into $(\tau/2)\coth(z/2)(1-r^N)$. Hence

$$V_{\rm DRD}=T\tau\coth\frac z2-\frac{\tau^2}{2}\coth^2\frac z2\,(1-r^N).$$

## From second order to first

The cumulant expansion is

$$\ln G=-\lambda\langle\Theta\rangle+\frac{\lambda^2}{2}{\rm Var}\,\Theta+\cdots.$$

Start from equilibrium, so that the means agree. For $kT\gg1$ and $\tau\ll T$ the end terms in $V$ are small corrections. If also $\lambda\tau\ll1$ and $\lambda\ll k$, the leading error relative to the unsplit mode is

$$\epsilon\simeq\frac12f(1-f)\lambda^2T\tau\,C(z),\qquad
C(z)=\coth\frac z2-\frac2z,$$

provided that $\epsilon$ itself is small. Since $\coth y=1/y+y/3+\cdots$, $C\to z/6$ at small $z$. The two limits are

$$\epsilon\simeq\frac{f(1-f)\lambda^2kT\tau^2}{12}\quad(z\ll1),$$
$$\epsilon\simeq\frac{f(1-f)\lambda^2T\tau}{2}\quad(z\gg1).$$

The local order is the logarithmic slope of $\tau C$:

$$\frac{d\ln(\tau C)}{d\ln\tau}=1+\frac{zC'(z)}{C(z)}.$$

It equals 1.5 at $z=5.43$.

The cause of the first-order term can be seen in one step. Begin with $m=fc$ and diffuse for $\tau$. The new total is $c_1=c(1-f+fe^{-\lambda\tau})$, and

$$m_1-fc_1=-f(1-f)c(1-e^{-\lambda\tau}).$$

Diffusion has driven the mode out of equilibrium. In the coupled equations exchange counters this depletion continuously, with a response time $1/k$; in the split step it waits until diffusion has finished. Each diffusion substep therefore starts another unresolved layer, even when the initial data have none.

If every reaction then restores equilibrium, the total changes per step by $g=1-f+fe^{-\lambda\tau}$. Expanding first the exponential and then the logarithm,

$$\ln g=-f\lambda\tau+\frac f2\lambda^2\tau^2-\frac{f^2}{2}\lambda^2\tau^2+\cdots.$$

The quadratic terms, multiplied by $N=T/\tau$, reproduce the large-$z$ error.

## What the initial layer adds

If $\phi_0\ne f$, DRD first diffuses with the wrong mobile fraction. Subtracting the RDR mean from the DRD mean and using $\coth y-1/\sinh y=\tanh(y/2)$ gives, for $kT\gg1$, $\lambda\ll k$ and small $\lambda\tau$,

$$\frac{G_{\rm DRD}}{G_{\rm RDR}}-1\simeq
-\lambda(\phi_0-f)\frac\tau2\tanh\frac z4.$$

For $z\gg1$ this is another first-order term. RDR equilibrates before it diffuses and so removes this term proportional to $\tau$, but the recurring error remains. RDR also skips the true initial layer, which leaves a relative error $\lambda(\phi_0-f)/k$ against the unsplit result that does not shrink with $\tau$ while $z\gg1$. Against the unsplit result, the combined leading DRD error is

$$\frac{\lambda\tau}{2}C(z)\left[f-\phi_0+f(1-f)\lambda T\right].$$

For $\phi_0>f$ the two parts have opposite signs. They can cancel for one mode at one final time, so a small error there does not establish second order for the profile.

## Worked example: a zinc marker

Consider Zn in carbon-doped GaAs at 973 K, with $D=10^4$ nm²/s, $f=0.02$, $k=1000$ s⁻¹ and $T=30$ s. For a mode with $1/q=200$ nm,

$$\lambda=10^4/200^2=0.25\ {\rm s}^{-1}.$$

Starting from equilibrium with $\tau=0.1$ s, the large-$z$ estimate is

$$\tfrac12(0.02)(0.98)(0.25)^2(30)(0.1)=1.84\times10^{-3}.$$

The factor $C(100)=0.98$ lowers it to $1.80\times10^{-3}$; the computed error is $1.785\times10^{-3}$. The observed order is 1.02 between steps of 0.1 and 0.05 s, and 2.00 between 0.4 and 0.2 ms.

With $\phi_0=0.1$, the initial-layer formula at 0.1 s gives $-0.25(0.08)(0.05)=-1.0\times10^{-3}$, as computed to two figures. RDR with this start still has observed order 1.01, because its step-independent error $\lambda(\phi_0-f)/k$ is only $2\times10^{-5}$. With $\phi_0=1$ that error is $2.45\times10^{-4}$, and the order measured against the unsplit result drops to 0.62 between 0.02 and 0.01 s.

The marker is initially Gaussian, with standard deviation $\sigma_0=50$ nm and peak density $10^{17}$ cm⁻³. At given $\Theta$ its variance is $v=\sigma_0^2+2D\Theta$. Since a Gaussian has fourth moment $3v^2$, the averaged profile has

$$\langle x^2\rangle=\sigma_0^2+2D\langle\Theta\rangle,$$
$$\langle x^4\rangle-3\langle x^2\rangle^2=3\,{\rm Var}\,v=12D^2{\rm Var}\,\Theta.$$

From equilibrium, splitting therefore preserves the width but distorts the tail. At $\tau=0.1$ s the variance of $\Theta$ is about 0.059 s² in either scheme, against 0.0012 s² without splitting. Checking the width alone would miss this error.

The tail is measured by the distance from the marker centre at which Zn falls to $10^{15}$ cm⁻³. With $\phi_0=0.1$ the unsplit distance is 328.9 nm:

| $\tau$ (s) | DRD (nm) | RDR (nm) |
|---:|---:|---:|
| 0.5 | 363.4 | 360.5 |
| 0.1 | 337.7 | 337.0 |
| 0.02 | 330.6 | 330.4 |
| 0.002 | 329.0 | 329.0 |

Between 0.1 and 0.02 s the DRD error falls from 8.8 to 1.7 nm, roughly in proportion to the step.

At 0.5 s the small-$\lambda\tau$ expansion fails for the initial profile: at $q=1/\sigma_0$, $\lambda\tau=2$. RDR samples each atom only 60 times, and the samples are nearly independent. A fraction $(1-f)^{60}=0.298$ is never sampled as mobile and stays unmoved. In the unsplit model the probability of never being mobile is $(1-\phi_0)e^{-kfT}=0.9e^{-600}$.

## Choosing a step or another method

The small effective diffusivity $fD=200$ nm²/s is a poor guide to the step. For the 200 nm mode the effective decay time is $1/(f\lambda)=200$ s, but the expansion requires $\tau\ll1/\lambda=4$ s. In the unresolved range, and for a start from equilibrium, a permitted relative mode error $\epsilon$ requires

$$\tau\lesssim\frac{2\epsilon}{f(1-f)\lambda^2T}.$$

For $\epsilon=10^{-3}$ this gives 0.054 s. The largest $\lambda$ that matters to the desired part of the profile should be used: the step of 0.054 s, set by the 200 nm mode, still moves the marker edge by 4.4 nm in RDR. For shorter modes the bound leaves the unresolved range and becomes too strict, because $C(z)<1$. At $1/q=100$ nm it gives $k\tau=3.4$ and an actual error of $4.8\times10^{-4}$; at 50 nm it gives $k\tau=0.21$ and $3.5\times10^{-5}$. Successive step halvings are a useful diagnostic: differences that fall by two rather than four indicate first-order behaviour, provided that other errors are smaller.

For fast exchange one can instead set $m=fc$ and solve $c_t=fDc_{xx}$. From equilibrium this omits $\lambda^2{\rm Var}\,\Theta/2\simeq f(1-f)\lambda^2T/k$ from $\ln G$. Comparison with $\epsilon$ shows that the reduced equation has the smaller leading error when $zC(z)>2$, or $z\coth(z/2)>4$, which means $k\tau$ above about 3.8. Here it gives 328.7 nm, within 0.2 nm of the unsplit result. If the exchange transient itself matters, resolve $1/k$ or solve both equations together.

The formulas for $\epsilon$ are linear, but the loss of order was also tested with the equilibrium relation $m=0.3c(1+c/2)$. This dimensionless test used RDR on a periodic interval of length $2\pi$, with $D=0.5$, $T=1$ and an equilibrium start at $c=1+0.5\cos x$. Errors were measured against a coupled solution. The observed order was 2.00 for $k=2$ (10 to 20 steps) and 1.00 for $k=10^5$ (40 to 80 steps).

## Relation to real Zn-doped GaAs

Zn in GaAs does diffuse through a mobile interstitial while residing mainly on Ga sites. The values used here are illustrative: $D$, $f$, $\phi_0$, $k$ and the Ga-interstitial density of $10^{17}$ cm⁻³ are assumptions, not measured data for one sample. The marker is dilute compared with the $10^{19}$ cm⁻³ hole background. If Zn supplies most of the holes, or disturbs the Ga interstitials strongly, $f$ varies with position and time and the constant-$f$ result fails. Take $f$ proportional to the square of the hole density and to the Ga-interstitial density, as for singly charged mobile Zn donors and neutral Ga interstitials; other charge states change the power of the hole density. For this marker, the change in hole density of up to 1% then changes $f$ by about 2%, and the initial release of $0.08\times10^{17}$ cm⁻³ Ga interstitials could change it by about 8%. In the reduced model the profile is a Gaussian of variance $w^2=\sigma_0^2+2fDT=14500$ nm², and its edge lies at $x=w\sqrt{2L}$ with $L=\ln(100\,\sigma_0/w)=3.73$. Differentiating gives

$$\frac{d\ln x}{d\ln(fD)}=\frac{fDT}{w^2}\left(1-\frac1{2L}\right)=0.36.$$
 If they applied to the whole profile throughout the anneal, these changes would move the edge by about 2 nm and 9 nm. Both overestimate the shift of the edge when the marker spreads and the released interstitials diffuse away. Solving the coupled equations without field drift, with a Ga-interstitial diffusivity equal to $D$, gives 0.5 nm and 0.8 nm. The 8% is not a bound on the local change of $f$: the burst grows as the assumed interstitial density falls, and Zn leaving the centre keeps consuming interstitials. With an interstitial diffusivity of 20 nm²/s their density falls by 30% in places and the edge moves by about 7 nm. With a density of $10^{16}$ cm⁻³ and diffusivity $D$, the burst raises $f$ by more than 60% and the edge again moves by about 7 nm. A 5 K temperature error, with an assumed activation energy of 2 eV, changes $fD$ by 13% and the edge by about 15 nm. The splitting error at 0.1 s, 8 to 9 nm, is thus more than half the effect of such a temperature error.

## Values computed for the example and the checks

```
Zn in GaAs: D = 10000 nm^2/s, k = 1000 1/s, anneal = 30 s
equilibrium / initial mobile fraction = 0.020 / 0.100
initial width = 50 nm, peak = 1.0e+17 cm^-3
effective diffusivity f D = 200.0 nm^2/s = 2.0e-12 cm^2/s
migration length sqrt(D/k) = 3.16 nm
test mode: 1/q = 200 nm, lambda = 0.250 1/s, exact factor = 0.860740
tau = 0.1000 s, k tau = 100.0: relative error 1.785e-03, formula 1.801e-03
tau = 0.0500 s, k tau =  50.0: relative error 8.780e-04, formula 8.820e-04
tau = 0.0200 s, k tau =  20.0: relative error 3.301e-04, formula 3.308e-04
tau = 0.0100 s, k tau =  10.0: relative error 1.469e-04, formula 1.470e-04
tau = 0.0020 s, k tau =   2.0: relative error 1.150e-05, formula 1.150e-05
tau = 0.0004 s, k tau =   0.4: relative error 4.885e-07, formula 4.887e-07
tau = 0.0002 s, k tau =   0.2: relative error 1.224e-07, formula 1.224e-07
observed order: unresolved 1.023, resolved 1.997
local order is 1.5 at k tau = 5.431, tau = 0.00543 s
initial-layer effect DRD/RDR - 1 at tau = 0.1 s: -9.970e-04, formula -1.000e-03
RDR order with nonequilibrium start, unresolved = 1.008
moments at tau = 0.1 s:
  exact mean Theta 0.60008 s, width 120.423 nm; equil. var Theta 0.001176 s^2
  DRD   mean Theta 0.60400 s, width 120.748 nm; equil. var Theta 0.058702 s^2
  RDR   mean Theta 0.60000 s, width 120.416 nm; equil. var Theta 0.058800 s^2
distance from centre to 1e+15 cm^-3: unsplit 328.91 nm, reduced 328.73 nm
  tau = 0.500 s: DRD 363.38 nm, RDR 360.51 nm
  tau = 0.100 s: DRD 337.74 nm, RDR 337.03 nm
  tau = 0.020 s: DRD 330.59 nm, RDR 330.44 nm
  tau = 0.002 s: DRD 328.97 nm, RDR 328.96 nm
spurious unmoved fraction, RDR, tau = 0.5 s: 0.2976
nonlinear model, observed order: resolved 1.998, unresolved 0.997
neglected effects at 973 K, hole density 1.0e+19 cm^-3:
  inputs: gap 1.10 eV, masses 0.067 and 0.50 m_e, permittivity 12.9
  change of f (as p^2) from Zn acceptors: 2.01 percent
  internal-field drift / diffusion: about 1.00 percent
  intrinsic density 1.6e+16 cm^-3, Debye length 2.44 nm
  first hole-degeneracy correction: 6.82 percent
  assumed Ga interstitials 1.0e+17 cm^-3, diffusivity 10000 nm^2/s
  Ga interstitial change: initial burst 8.0 percent
  Zn / Ga-interstitial transport capacity: 2.0 percent
  surface at 1000 nm: dose fraction beyond it 5.0e-17
  5 K error, assumed activation 2.0 eV: f D changes 13.0 percent
```
